Dear colleague,

To compute the phonon transmission of your device by the Green's-function method, you need each contact as one small matrix, the surface Green's function of a semi-infinite lead. The six problems below build it, count the decimation steps it costs, and apply the count inside and above the band of a monatomic chain.

Conventions: motion goes as $e^{-i\omega t}$ with $\omega>0$, displacements are multiplied by the square root of the mass, $D$ is the real symmetric dynamical matrix in these coordinates, and $G=(z-D)^{-1}$ with $z=(\omega+i\eta)^2$. The retarded limit is $\eta\to0^+$.

\paragraph{Problem 1.} A lead has identical layers, numbered from 0 at its surface, each coupled to its nearest neighbours only. Find an equation for its surface block $g=G_{00}$.

\paragraph{Solution.} Let every layer, the surface layer included, have the diagonal block $D_{00}$; the springs from layer 0 to your device are thus counted in $D_{00}$. Split $z-D$ into layer 0 and the rest. Block inversion gives the inverse of $z-D_{00}$ minus the coupling out, times the Green's function of the rest, times the coupling back. The rest is again the same lead, and layer 0 touches its surface layer only, so
\begin{equation}
g=\left[z-D_{00}-D_{01}\,g\,D_{10}\right]^{-1}. \label{lead}
\end{equation}

\paragraph{Problem 2.} Solve this for a chain of masses $m$, springs $K$ and spacing $a$, and select the retarded root.

\paragraph{Solution.} Here $D_{01}=D_{10}=-K/m$ and $D_{00}=-(D_{01}+D_{10})$. Insert $g=-(m/K)\lambda$ into (\ref{lead}):
\begin{equation}
\lambda+\frac1\lambda=2-\frac{mz}{K}. \label{lambda}
\end{equation}
The two roots have product 1. For $\eta>0$ neither lies on the unit circle, since $\lambda+1/\lambda$ would then be real while $z$ is not. Away from the surface $G_{j0}$ is a combination of $\lambda^{j}$ and $\lambda^{-j}$, and it must be square-summable, so we take $|\lambda|<1$. Writing $\lambda=e^{iqa}$ turns (\ref{lambda}) into
\begin{equation}
\omega+i\eta=\omega_b\sin\frac{qa}{2},\qquad \omega_b=2\sqrt{K/m},\qquad g=-\frac mK\,e^{iqa}. \label{g}
\end{equation}

Inside the band, $\omega<\omega_b$, a small $\eta$ shifts $q$ by $i\eta/v$ to first order, where
\begin{equation}
v=\frac{d\omega}{dq}=\frac{a\omega_b}{2}\cos\frac{qa}{2}.
\end{equation}
The condition $|\lambda|<1$ therefore requires $v>0$, that is $0<qa<\pi$: the wave runs away from your device. In the limit, $-\mathrm{Im}\,g=(m/K)\sin qa$. Divided by $\pi$ and integrated over $\omega^2$ across the band, this gives 1, as completeness of the modes demands.

Above the band, $qa=\pi+i\kappa a$ with $\kappa>0$, and
\begin{equation}
\omega=\omega_b\cosh\frac{\kappa a}{2},\qquad g=+\frac mK\,e^{-\kappa a}. \label{above}
\end{equation}
This $g$ is real, so the lead carries no energy away at such a frequency.

\paragraph{Problem 3.} Suppose you did not know the root. Eliminate every second layer of the chain, repeat, and say what has been included after $n$ steps.

\paragraph{Solution.} Let $e_n$ be the diagonal element of an inner layer, $s_n$ that of the surface layer and $t_n$ the coupling, with $e_0=s_0=D_{00}$ and $t_0=D_{01}=-K/m$. With $G_j$ short for $G_{j0}$, and $j$ counting the layers still present, the equations are
\begin{equation}
(z-s_n)G_0-t_nG_1=1,\qquad (z-e_n)G_j=t_n(G_{j-1}+G_{j+1}).
\end{equation}
Solve the second for odd $j$ and insert the result in the equations for even $j$. They keep their form, with
\begin{equation}
t_{n+1}=\frac{t_n^2}{z-e_n},\qquad e_{n+1}=e_n+2t_{n+1},\qquad s_{n+1}=s_n+t_{n+1}. \label{dec}
\end{equation}
This is the Sancho--Rubio decimation for one degree of freedom per layer. After $n$ steps the surviving layers are those whose original number is a multiple of $N=2^n$. Stopping there means setting the remaining coupling to zero:
\begin{equation}
g_n=\frac{1}{z-s_n}.
\end{equation}
That is the same as clamping layer $N$, so $g_n$ belongs to a chain of $2^n$ layers with a fixed far end.

\paragraph{Problem 4.} How fast do $t_n$ and the error of $g_n$ fall?

\paragraph{Solution.} Define $u_n=(z-e_n)/t_n$. The rules (\ref{dec}) give $u_{n+1}=u_n^2-2$ and $t_{n+1}=t_n/u_n$, while (\ref{lambda}) gives $u_0=\lambda+\lambda^{-1}$. Hence $u_n=\lambda^{N}+\lambda^{-N}$. The product of these factors telescopes, because $(x-x^{-1})(x+x^{-1})=x^2-x^{-2}$, and
\begin{equation}
t_n=-\frac Km\,\frac{\lambda^{N-1}(1-\lambda^2)}{1-\lambda^{2N}}. \label{t}
\end{equation}
Once $|\lambda|^{2N}\ll1$, the coupling shrinks as $|\lambda|^{2^n}$.

For $g_n$, the clamped chain has $G_j\propto\lambda^j-\lambda^{2N-j}$, now with the original layer numbers. Extending the inner equation to $j=0$ turns the surface equation into $G_{-1}=-m/K$. Therefore
\begin{equation}
g_n=-\frac mK\,\lambda\,\frac{1-\lambda^{2N}}{1-\lambda^{2N+2}},
\end{equation}
and the relative error is
\begin{equation}
r_n=\frac{g_n}{g}-1=-\frac{\lambda^{2N}(1-\lambda^2)}{1-\lambda^{2N+2}}. \label{r}
\end{equation}
Each further step squares the factor $\lambda^{2N}$.

\paragraph{Problem 5.} How many steps bring $|r_n|$ down to a tolerance $\delta\ll1$?

\paragraph{Solution.} Take $|\lambda|^{2N+2}\ll1$ and replace the denominator of (\ref{r}) by 1. Then
\begin{equation}
2^n\simeq\frac{\ln(|1-\lambda^2|/\delta)}{2\ln(1/|\lambda|)}. \label{N}
\end{equation}

Inside the band, to first order in $\eta$, $\ln(1/|\lambda|)=a\eta/v$; with $|1-\lambda^2|$ replaced by its limit $|1-e^{2iqa}|=2\sin qa$ for $\eta\to0^+$,
\begin{equation}
n_{\mathrm{in}}\simeq\log_2\frac{v}{a\eta}+\log_2\left[\frac{1}{2}\ln\frac{2\sin qa}{\delta}\right]. \label{nin}
\end{equation}
The first term counts the doublings needed to reach the depth $v/\eta$ at which the broadening has damped the wave amplitude by a factor $e$. The second is the price of the tolerance. Halving $\eta$ at fixed $\delta$ costs one more step.

With $\eta=0$ the procedure fails inside the band. There $g_n=-(m/K)\sin(Nqa)/\sin[(N+1)qa]$ is real wherever it is defined, so it cannot approach a $g$ with imaginary part $-(m/K)\sin qa$. The broadening has its own price: by (\ref{g}), the converged $g$ differs from its retarded limit by the relative amount $a\eta/v$, to first order.

Above the band you may set $\eta=0$. Then $|u_n|=2\cosh(N\kappa a)$ never vanishes, no division in (\ref{dec}) fails, and (\ref{N}) becomes
\begin{equation}
n_{\mathrm{above}}\simeq\log_2\frac{\ln[(1-e^{-2\kappa a})/\delta]}{2\kappa a}. \label{nout}
\end{equation}

\paragraph{Problem 6.} Model a semiconductor contact as identical atomic planes that move rigidly along their normal, with springs between neighbouring planes. Per atom of a plane, assume $m=30$ amu and $K=40$ N/m. Find $g$ at $\omega=30\ \mathrm{ps}^{-1}$ with $\eta=0.01\ \mathrm{ps}^{-1}$, and at $\omega=60\ \mathrm{ps}^{-1}$ with $\eta=0$. Require $\delta=1 \times 10^{-8}$.

\paragraph{Solution.} The planes form our chain, with band edge $\omega_b=56.7\ \mathrm{ps}^{-1}$. The first frequency lies inside the band and the second above it.

Inside, (\ref{g}) gives $qa=1.12$ and $v/a=24.0\ \mathrm{ps}^{-1}$. The two terms of (\ref{nin}) are 11.2 and 3.25, so 15 steps suffice. Above, (\ref{above}) gives $\kappa a=0.682$, and (\ref{nout}) yields 3.73, so 4 steps suffice. The error formula (\ref{r}) confirms both counts:

\begin{center}
\begin{tabular}{lccc}
Frequency & $n$ & layers $2^n$ & $|r_n|$ \\
\hline
inside & 14 & 16384 & 2.2 × 10⁻⁶ \\
inside & 15 & 32768 & 2.6 × 10⁻¹² \\
above & 3 & 8 & 1.4 × 10⁻⁵ \\
above & 4 & 16 & 2.5 × 10⁻¹⁰ \\
\end{tabular}
\end{center}

In each case the last step carries the error across the tolerance. With the sufficient numbers of steps, $g_n=g(1+r_n)$ gives
\begin{equation}
\frac Km\,g_{\mathrm{in}}=-0.439-0.898\,i,\qquad
\frac Km\,g_{\mathrm{above}}=0.506.
\end{equation}
The first value is that of the broadened lead; it differs from the retarded limit $-e^{iqa}$ by 0.0416 percent in relative size. At the two frequencies computed here, the propagating wave inside the band therefore sets the number of steps, through $v/(a\eta)$, while the evanescent wave above it needs fewer steps and no broadening.